**Mass variance of a random silicon–germanium mixture, tested by sampling and by random chains**

For equal numbers of atoms, the mass variance $g=\sum_i c_i(1-M_i/\bar M)^2$ equals $[(M_{\rm Ge}-M_{\rm Si})/(M_{\rm Ge}+M_{\rm Si})]^2=0.1956$, where $c_i$ are atomic fractions, $M_i$ atomic masses and $\bar M$ their mean. The program asserts this against the definition and against a random sample of four million atoms, which gives 0.1956. A numerical search confirms that the largest variance, 0.243, belongs to the mixture of equal weights. Natural isotopes, entered with rounded abundances, raise the equal-number value to 0.1962. The program also marches the equations of motion through harmonic chains and asserts the reflection formula for a single wrong mass. In random chains the mean decay of $\ln T$ per atom, with $T$ the transmitted energy fraction, agrees with $g\tan^2(qa/2)$ within 4 % at $qa=0.1$, where $q$ is the wavenumber and $a$ the atom distance. An alternating chain with the same $g$ shows almost no loss, and softer germanium bonds, with stiffness estimated from rough optical frequencies, lower the decay in the chain by roughly 30 %.

## Numerical check

```python
"""Mass variance of a random silicon-germanium mixture.

Result under test: g = sum_i c_i (1 - M_i/M_mean)^2 equals
((M_Ge - M_Si)/(M_Ge + M_Si))^2, near 0.196, for equal numbers of atoms.
c_i: atomic fraction, M_i: atomic mass in u, M_mean: mean mass.
Also tested: g tan^2(qa/2) is the long-wave decay of ln(transmission) per
atom in a random harmonic chain (q: wavenumber, a: atom distance).
Chain masses and bond compliances are in units of their mean values.
"""
from itertools import chain
import numpy as np
from scipy.optimize import minimize_scalar

M_SI, M_GE = 28.09, 72.63
rng = np.random.default_rng(12345)


def mass_variance(fractions, masses):
    """Mass variance straight from its definition."""
    c, m = np.asarray(fractions), np.asarray(masses)
    mean = np.sum(c * m)
    return np.sum(c * (1 - m / mean) ** 2)


def transmission(cells, qa):
    """Energy transmission through cells (mass, compliance) between leads.

    The transmitted wave runs to the left; the equations of motion are
    marched to the right, where the incident amplitude is read off.
    A bond's compliance is the mean of the values of its two end atoms.
    """
    omega2 = 4 * np.sin(qa / 2) ** 2
    mass, comp = 1.0, 1.0
    u, force = 1.0 + 0j, 1.0 - np.exp(1j * qa)
    for next_mass, next_comp in chain(cells, [(1.0, 1.0), (1.0, 1.0)]):
        force = force - omega2 * mass * u
        u_before = u
        u = u + 0.5 * (comp + next_comp) * force
        mass, comp = next_mass, next_comp
    incident = np.abs(u - np.exp(1j * qa) * u_before) / (2 * np.sin(qa))
    return 1 / incident ** 2


def random_cells(x_ge, comp_si, comp_ge, n_atoms, n_chains):
    """Independent random atoms, one row of parallel chains at a time."""
    mean_mass = (1 - x_ge) * M_SI + x_ge * M_GE
    mean_comp = (1 - x_ge) * comp_si + x_ge * comp_ge
    for _ in range(n_atoms):
        is_ge = rng.random(n_chains) < x_ge
        yield (np.where(is_ge, M_GE, M_SI) / mean_mass,
               np.where(is_ge, comp_ge, comp_si) / mean_comp)


def decay_per_atom(x_ge, comp_si, comp_ge, qa, n_atoms, n_chains):
    """Mean of -ln(transmission) per atom and its standard error."""
    cells = random_cells(x_ge, comp_si, comp_ge, n_atoms, n_chains)
    loss = -np.log(transmission(cells, qa)) / n_atoms
    return loss.mean(), loss.std(ddof=1) / np.sqrt(n_chains)


# Equal numbers of atoms: closed formula against a random sample of atoms
mean_mass = (M_SI + M_GE) / 2
eps = (M_GE - M_SI) / (M_GE + M_SI)
g_equal = eps ** 2
sample = np.where(rng.random(4_000_000) < 0.5, M_GE, M_SI)
g_sample = sample.var() / sample.mean() ** 2
assert abs(g_equal - mass_variance([0.5, 0.5], [M_SI, M_GE])) < 1e-12
assert abs(g_equal - g_sample) < 5e-4      # sampling error is near 1e-4
assert abs(g_equal - 0.196) < 0.0005
g_wrong = 0.25 * ((M_GE - M_SI) / M_SI) ** 2

# Composition of largest variance: formula against numerical search
delta = M_GE - M_SI
for x in (0.1, 0.35, 0.8):
    formula = x * (1 - x) * delta ** 2 / (M_SI + x * delta) ** 2
    assert abs(formula - mass_variance([1 - x, x], [M_SI, M_GE])) < 1e-12
search = minimize_scalar(
    lambda x: -mass_variance([1 - x, x], [M_SI, M_GE]),
    bounds=(0.01, 0.99), method="bounded", options={"xatol": 1e-9})
x_best = M_SI / (M_SI + M_GE)
g_best = delta ** 2 / (4 * M_SI * M_GE)
assert abs(search.x - x_best) < 1e-5 and abs(-search.fun - g_best) < 1e-9
x_equal_weight = (1 / M_GE) / (1 / M_GE + 1 / M_SI)
assert abs(search.x - x_equal_weight) < 1e-5

# Natural isotopes: mass numbers and rounded abundances
si_num, si_ab = np.array([28, 29, 30]), np.array([0.922, 0.047, 0.031])
ge_num = np.array([70, 72, 73, 74, 76])
ge_ab = np.array([0.205, 0.274, 0.078, 0.365, 0.078])
assert abs(si_ab.sum() - 1) < 1e-9 and abs(ge_ab.sum() - 1) < 1e-9
g_si, g_ge = mass_variance(si_ab, si_num), mass_variance(ge_ab, ge_num)
isotope_part = 0.5 * ((M_SI / mean_mass) ** 2 * g_si
                      + (M_GE / mean_mass) ** 2 * g_ge)
# Mass numbers are scaled so that each element keeps its given mean mass
all_masses = np.concatenate([si_num * M_SI / np.sum(si_ab * si_num),
                             ge_num * M_GE / np.sum(ge_ab * ge_num)])
g_isotopes = mass_variance(np.concatenate([si_ab, ge_ab]) / 2, all_masses)
assert abs(g_isotopes - g_equal - isotope_part) < 1e-12
assert round(g_isotopes, 3) == round(g_equal, 3) == 0.196

# One wrong mass in a uniform chain: marched solution against formula
for deviation in (-eps, eps):
    for qa_test in (0.1, 0.8, 2.0):
        strength = (deviation * np.tan(qa_test / 2)) ** 2
        marched = 1 - transmission([(1 + deviation, 1.0)], qa_test)
        assert abs(marched - strength / (1 + strength)) < 1e-10

# Random chains: decay of long waves against g tan^2(qa/2)
qa, n_atoms, n_chains = 0.1, 3000, 20000
tan2 = np.tan(qa / 2) ** 2
decay_eq, err_eq = decay_per_atom(0.5, 1, 1, qa, n_atoms, n_chains)
decay_wt, err_wt = decay_per_atom(x_best, 1, 1, qa, n_atoms, n_chains)
# Standard error is near 0.5 % of the decay, well inside the tolerance
assert abs(decay_eq / (g_equal * tan2) - 1) < 0.04
assert abs(decay_wt / (g_best * tan2) - 1) < 0.04

# Ordered alternating chain: same g, almost no loss
ordered = [(1 + (-1) ** n * eps, 1.0) for n in range(n_atoms)]
g_ordered = np.var([cell[0] for cell in ordered])
loss_ordered = -np.log(transmission(ordered, qa))
assert abs(g_ordered - g_equal) < 1e-12
assert loss_ordered < 0.005 < 0.01 * decay_eq * n_atoms

# Neglected effect: softer germanium bonds, from rough optical frequencies
nu_si, nu_ge = 15.5, 9.0
stiffness_ratio = M_GE * nu_ge ** 2 / (M_SI * nu_si ** 2)
comp_ge = 1 / stiffness_ratio
sigma = (comp_ge - 1) / (comp_ge + 1)
g_soft = (eps - sigma) ** 2
decay_soft, err_soft = decay_per_atom(0.5, 1, comp_ge, qa, n_atoms, n_chains)
assert abs(decay_soft / (g_soft * tan2) - 1) < 0.05

spacing = 0.24
print(f"silicon mass                        {M_SI:.2f} u")
print(f"germanium mass                      {M_GE:.2f} u")
print(f"mass difference                     {delta:.2f} u")
print(f"mean mass, equal atom numbers       {mean_mass:.2f} u")
print(f"half difference                     {delta / 2:.2f} u")
print(f"relative deviation eps              {eps:.5f}")
print(f"mass variance g                     {g_equal:.5f}")
print(f"g from 4 million random atoms       {g_sample:.5f}")
print(f"wrong g, divided by silicon mass    {g_wrong:.3f}")
print(f"Ge atomic fraction of largest g     {x_best:.4f}")
print(f"mean mass there                     "
      f"{M_SI + x_best * delta:.2f} u")
print(f"largest g (equal weights)           {g_best:.4f}")
print(f"isotope variance of silicon         {g_si:.2e}")
print(f"isotope variance of germanium       {g_ge:.2e}")
print(f"isotope addition to g               {isotope_part:.2e}")
print(f"g with isotopes                     {g_isotopes:.5f}")
print(f"chain: qa                           {qa:.2f} rad")
print(f"chain: atoms per chain              {n_atoms}")
print(f"chain: number of random chains      {n_chains}")
print(f"chain: rough atom distance          {spacing:.2f} nm")
print(f"chain: wavelength                   "
      f"{2 * np.pi / qa * spacing:.1f} nm")
print(f"chain: tan^2(qa/2)                  {tan2:.6f}")
print(f"decay per atom, g tan^2(qa/2)       {g_equal * tan2:.3e}")
print(f"decay per atom, random chains       {decay_eq:.3e}")
print(f"  standard error                    {err_eq:.1e}")
print(f"decay length, 1/(g tan^2(qa/2))     "
      f"{1 / (g_equal * tan2):.0f} atoms")
print(f"decay length                        "
      f"{spacing / (g_equal * tan2):.0f} nm")
print(f"equal weights: decay, formula       {g_best * tan2:.3e}")
print(f"equal weights: decay, chains        {decay_wt:.3e}")
print(f"  standard error                    {err_wt:.1e}")
print(f"-ln T, whole random chain (mean)    {decay_eq * n_atoms:.3f}")
print(f"-ln T, whole ordered chain          {loss_ordered:.1e}")
print(f"rough optical frequency, Si         {nu_si:.1f} THz")
print(f"rough optical frequency, Ge         {nu_ge:.1f} THz")
print(f"stiffness ratio Ge/Si               {stiffness_ratio:.3f}")
print(f"relative compliance deviation sigma {sigma:.4f}")
print(f"(eps - sigma)^2                     {g_soft:.4f}")
print(f"soft bonds: decay, formula          {g_soft * tan2:.3e}")
print(f"soft bonds: decay, chains           {decay_soft:.3e}")
print(f"  standard error                    {err_soft:.1e}")
print(f"soft bonds: change of decay         "
      f"{100 * (g_soft / g_equal - 1):.0f} %")
print("all good")
```

Printed output:

```
silicon mass                        28.09 u
germanium mass                      72.63 u
mass difference                     44.54 u
mean mass, equal atom numbers       50.36 u
half difference                     22.27 u
relative deviation eps              0.44222
mass variance g                     0.19556
g from 4 million random atoms       0.19557
wrong g, divided by silicon mass    0.629
Ge atomic fraction of largest g     0.2789
mean mass there                     40.51 u
largest g (equal weights)           0.2431
isotope variance of silicon         2.01e-04
isotope variance of germanium       5.87e-04
isotope addition to g               6.42e-04
g with isotopes                     0.19620
chain: qa                           0.10 rad
chain: atoms per chain              3000
chain: number of random chains      20000
chain: rough atom distance          0.24 nm
chain: wavelength                   15.1 nm
chain: tan^2(qa/2)                  0.002504
decay per atom, g tan^2(qa/2)       4.897e-04
decay per atom, random chains       4.899e-04
  standard error                    2.6e-06
decay length, 1/(g tan^2(qa/2))     2042 atoms
decay length                        490 nm
equal weights: decay, formula       6.087e-04
equal weights: decay, chains        6.062e-04
  standard error                    3.0e-06
-ln T, whole random chain (mean)    1.470
-ln T, whole ordered chain          4.9e-04
rough optical frequency, Si         15.5 THz
rough optical frequency, Ge         9.0 THz
stiffness ratio Ge/Si               0.872
relative compliance deviation sigma 0.0685
(eps - sigma)^2                     0.1396
soft bonds: decay, formula          3.497e-04
soft bonds: decay, chains           3.509e-04
  standard error                    2.0e-06
soft bonds: change of decay         -29 %
all good
```
